# Piezoelectric Potential of a Zincblende Pyramid: from C4v to C2v

## Two levels that part by 33 meV

An electron confined in a certain model pyramid, 16 nm wide and 8 nm high, has two p-like levels at the same energy, $-292.1$ meV. When the piezoelectric potential of the strained pyramid is added, they move to $-310.4$ and $-277.2$ meV, 33 meV apart. The s-like ground level moves by 1.6 meV. (These energies belong to the finite basis described below; fully converged p levels lie about 2 meV lower.) The same potential, tens of millivolts strong, acts on all three states. The difference comes from its symmetry.

The symmetry statement needs care. A zincblende crystal has no fourfold rotation about $[001]$; it has the rotation-reflection $S_4$. An atomistic square pyramid therefore already has the lower symmetry $C_{2v}$. What has $C_{4v}$ symmetry is the continuum model built from shape, strain and a scalar confining potential. Within that model, linear piezoelectricity lowers $C_{4v}$ to $C_{2v}$.

## The model

The axes $x,y,z$ are $[100],[010],[001]$. The pyramid has base $|x|,|y|\le b$ at $z=0$ and its apex at $(0,0,h)$; its slope is $m=h/b$. It is buried in an infinite matrix. Dot and matrix share the same isotropic elastic constants, piezoelectric constant $e_{14}$ and permittivity $\varepsilon$. The unstrained dot material has a lattice constant larger than the matrix by the fraction $\varepsilon_0$. Let $\chi$ be 1 in the dot and 0 outside.

Left out are second-order piezoelectricity, the action of the field back on the strain, free surfaces and screening by carriers. Lengths are in nm, potentials in mV and energies in meV, the natural scales here.

## Strain

Strain is measured from the matrix lattice. Stress comes from the part of the strain that exceeds the misfit:
$$\sigma_{ij}=\lambda\delta_{ij}(\epsilon_{kk}-3\varepsilon_0\chi)+2\mu(\epsilon_{ij}-\varepsilon_0\chi\delta_{ij}).$$
Try $u_i=\partial_i\phi$, so that $\epsilon_{ij}=\partial_i\partial_j\phi$. Equilibrium, $\partial_j\sigma_{ij}=0$, becomes
$$\partial_i\left[(\lambda+2\mu)\nabla^2\phi-(3\lambda+2\mu)\varepsilon_0\chi\right]=0 .$$
The bracket is constant, and it vanishes at infinity. With $\lambda=2\mu\nu/(1-2\nu)$ the ratio of the coefficients is $(1+\nu)/(1-\nu)$, hence
$$\nabla^2\phi=\Lambda\chi,\qquad \Lambda=\varepsilon_0\frac{1+\nu}{1-\nu}.$$
The trace of the strain is $\Lambda\chi$, uniform in the dot. For a scalar band it merely changes the well depth.

## Charge and potential as volume integrals

In zincblende, shear strain polarizes the crystal: $P_x=2e_{14}\epsilon_{yz}$, and cyclically. Each term of the divergence gives the same third derivative, so
$$\rho=-\nabla\cdot\mathbf P=-6e_{14}\,\partial_x\partial_y\partial_z\phi,\qquad \varepsilon\nabla^2V=-\rho .$$
Introduce $\psi$ with $\nabla^2\psi=\phi$. Then $V=(6e_{14}/\varepsilon)\,\partial_x\partial_y\partial_z\psi$ and $\nabla^4\psi=\Lambda\chi$.

Write $(X,Y,Z)=\mathbf r-\mathbf r'$ and $R$ for its length. Since $\nabla^2R=2/R$ and $\nabla^2(1/R)=-4\pi\delta$, the Green function of $\nabla^4$ is $-R/8\pi$. Differentiating in turn,
$$\partial_xR=\frac XR,\quad \partial_y\partial_xR=-\frac{XY}{R^3},\quad \partial_z\partial_y\partial_xR=\frac{3XYZ}{R^5}.$$
Therefore
$$V=-3K\int_{\rm dot}\frac{XYZ}{R^5}\,d^3r',\qquad K=\frac{3e_{14}\Lambda}{4\pi\varepsilon}.\tag{1}$$
The integrand grows no faster than $R^{-2}$, so the integral also converges inside the dot.

For the charge outside, use $\nabla^2R^{-5}=20R^{-7}$ and $2\nabla(XYZ)\cdot\nabla R^{-5}=-30XYZ\,R^{-7}$. The sum gives $\nabla^2(XYZ/R^5)=-10XYZ/R^7$, and
$$\rho=-\frac{45e_{14}\Lambda}{2\pi}\int_{\rm dot}\frac{XYZ}{R^7}\,d^3r'\quad\text{(outside)}.$$
The charge is thus not confined to the dot.

## From the volume to the edges

Because $\partial_{z'}(1/3R^3)=Z/R^5$, integrating (1) over each vertical column leaves values on the roof and on the base:
$$V=-K(I_{\rm roof}-I_{\rm base}),\qquad I=\iint\frac{XY}{R^3}\,dx'dy'.$$

**Base.** Two primed derivatives carry two sign changes, so $\partial_{x'}\partial_{y'}R=-XY/R^3$. With $p,q=\pm1$ and $R_{pq}$ the distance to the corner $(pb,qb,0)$,
$$I_{\rm base}=-\sum_{pq}pq\,R_{pq}.$$

**Roof.** On the facet $x'=t$, $|y'|<t$, the height $h-mt$ does not depend on $y'$. Since $\partial_{y'}(1/R)=Y/R^3$, the $y'$ integral leaves the facet's two slanted edges. Let $D_{pq}(t)$ be the distance to the edge point $(pt,qt,h-mt)$. The four facets contribute, under $\int_0^b dt$,
$$\begin{aligned}
x'=t:&\ (x-t)(D_{++}^{-1}-D_{+-}^{-1}), & x'=-t:&\ (x+t)(D_{-+}^{-1}-D_{--}^{-1}),\\
y'=t:&\ (y-t)(D_{++}^{-1}-D_{-+}^{-1}), & y'=-t:&\ (y+t)(D_{+-}^{-1}-D_{--}^{-1}).
\end{aligned}$$
Collect by edge. For $++$ the factor is $x+y-2t$; for $+-$ it is $-(x-y-2t)$; the others follow the same pattern. With $s=px+qy$,
$$I_{\rm roof}=\sum_{pq}pq\int_0^b\frac{s-2t}{D_{pq}}\,dt .$$

Expanding the distance gives $D^2=\alpha t^2-2\beta t+\gamma$ with
$$\alpha=2+m^2,\qquad \beta=s+m(h-z).$$
From $dD/dt=(\alpha t-\beta)/D$ and $L=\int_0^b dt/D$,
$$\int_0^b\frac{t\,dt}{D}=\frac{R_{pq}-R_0+\beta L}{\alpha},$$
where $R_0$ is the distance to the apex. The coefficient of $L$ in the edge integral is
$$s-\frac{2\beta}{\alpha}=\frac{m}{\alpha}f,\qquad f=m(px+qy)-2(h-z).$$
The apex terms cancel because $\sum pq=0$. The corner terms combine as $1-2/\alpha=m^2/\alpha$. The result is
$$\boxed{V=-\frac{Km}{2+m^2}\sum_{pq}pq\,[\,mR_{pq}+fL\,]}\tag{2}$$

The integral $L$ is the potential of a uniform rod. Let $\ell=b\sqrt\alpha$ be the edge length, and let $v_0,v_1=v_0+\ell$ be the coordinates of apex and corner along the edge, measured from the foot of the perpendicular from $\mathbf r$. Then $L=(b/\ell)\ln(A/B)$ with $A=R_{pq}+v_1$ and $B=R_0+v_0$. If $d$ is the perpendicular distance, $R_{pq}-v_1=d^2/A$ and $R_0-v_0=d^2/B$. With $S=R_0+R_{pq}$ this gives $S+\ell=A+d^2/B$ and $S-\ell=B+d^2/A$, whose ratio is $A/B$. So
$$L=\frac b\ell\ln\frac{S+\ell}{S-\ell}.$$

Formula (2) was tested against direct quadrature of (1) at three points outside pyramids with $b=8$ nm and $h=5$ and 8 nm; they agree to a relative tolerance of $10^{-5}$.

## Where the charge sits

Take the Laplacian of (2). The gradient of $f$ is $\mathbf g=(mp,mq,2)$, perpendicular to the edge direction $(p,q,-m)$. On the edge itself $f=2mt-2mt=0$. The source of $L$ is a line on which $f$ vanishes, so $fL$ leaves no line charge, and $\nabla^2(fL)=2\mathbf g\cdot\nabla L$.

Next, $dL/dS=-2b/(S^2-\ell^2)$. Measured from the apex or from the corner, $\mathbf g\cdot(\mathbf r-\mathbf r_{\rm end})=f$, because the two ends differ by a vector along the edge. Thus $\mathbf g\cdot\nabla S=f(1/R_0+1/R_{pq})=fS/(R_0R_{pq})$. With $\rho=-\varepsilon\nabla^2V$ and $2\varepsilon K=3e_{14}\Lambda/2\pi$,
$$\boxed{\rho=\frac{3e_{14}\Lambda m}{2\pi(2+m^2)}\sum_{pq}pq\left[\frac m{R_{pq}}-\frac{2bfS}{R_0R_{pq}(S^2-\ell^2)}\right]}\tag{3}$$

Away from the slanted edges and their ends, every term of (2) is smooth, even across the facets and the base. This pyramid therefore carries no sheet charge. The charge is a volume density, strongest at the slanted edges.

Let a point lie at a small distance $d$ from an edge, its foot dividing the edge into $\ell_1$ and $\ell_2$. Then $S-\ell\approx d^2\ell/(2\ell_1\ell_2)$ and $S^2-\ell^2\approx d^2\ell^2/(\ell_1\ell_2)$. Also $f=\sqrt{2\alpha}\,d\cos\theta$, with $\theta$ measured from $\mathbf g$, which points out of the dot. The second term in (3) becomes $-2\sqrt2\cos\theta/d$, and
$$\rho\approx-pq\,\frac{3\sqrt2\,e_{14}\Lambda m}{\pi(2+m^2)}\,\frac{\cos\theta}{d}.\tag{4}$$
Each edge carries two lobes of opposite sign, one on the side of the dot's body and one on the side of the matrix above. From one edge to the next the signs alternate.

## Two limits

**Far away.** With $r$ measured from the centroid and $\Omega=4b^2h/3$ the volume, (1) tends to
$$V\to-3K\Omega\,\frac{xyz}{r^5}.$$
The angular form is that of an octupole, but the decay is $1/r^2$, whereas a compact octupole gives $1/r^4$. The reason is the charge outside the dot, which itself falls as $1/r^4$.

This limit bears on stacking. In linear theory with uniform constants the potentials of several dots add. Near the axis, at height $z$ from a distant dot, $V\approx-3K\Omega\,xy\,\mathrm{sgn}(z)/z^4$. For equal dots in a vertical column with spacing $D\gg b,h$, the potentials of the neighbours above and below a middle dot cancel to leading order near the axis at the height of its centroid. The bottom dot of a pair receives $+3K\Omega xy/D^4$, the top dot the opposite. This limit sets in slowly. For the example below, at $x=2$, $y=3$ nm, it holds to 2 percent at $D=100$ nm, but at $D=20$ nm it gives 2.4 mV where (1) gives $+1.5$ mV in the bottom dot and $-1.7$ mV in the top dot.

**Flat dot.** Let $m\to0$ at fixed $b$ and fixed $z\ne0$. Then $f\to2z$ and $2+m^2\to2$, so
$$V\to-Kmz\sum_{pq}pq\,L_{pq},$$
with the four edges now lying along the diagonals of the base. The potential is proportional to the height of the dot and odd in $z$. Seen on the scale of $b$, the sign change therefore lies at the height of the dot. The limit does not resolve where it falls within the small height $h$.

## Symmetry

A quarter turn maps the pyramid onto itself and $XYZ$ onto $-XYZ$. By (1),
$$V(-y,x,z)=-V(x,y,z).$$
The mirrors $x\to-x$ and $y\to-y$ also reverse $V$. The half turn and the exchange $x\leftrightarrow y$ keep it, as does the other diagonal mirror. Hence $V$ transforms as $xy$, the representation $B_2$ of $C_{4v}$ when $\sigma_v$ denotes the planes $x=0$ and $y=0$. The operations that survive are the identity, the half turn and the two diagonal mirrors. These form $C_{2v}$.

This does not depend on isotropic elasticity. The linear piezoelectric tensor of zincblende has the symmetry of the product $xyz$, so a quarter turn is equivalent to $e_{14}\to-e_{14}$. If shape, elastic and dielectric properties and the magnitude of $e_{14}$ all keep the fourfold axis, the linear potential must change sign.

Cubic elasticity can be treated in Fourier space. With $\sigma_0=(C_{11}+2C_{12})\varepsilon_0$ and
$$M_{ij}=[C_{44}k^2+(C_{11}-C_{12}-2C_{44})k_i^2]\delta_{ij}+(C_{12}+C_{44})k_ik_j,$$
equilibrium reads $M\mathbf u=-i\sigma_0\chi_k\mathbf k$. Solving $M\mathbf w=\mathbf k$ gives
$$\epsilon_{jl}=\tfrac12\sigma_0\chi_k(k_jw_l+k_lw_j),\qquad V_k=-\frac{i\mathbf k\cdot\mathbf P_k}{\varepsilon k^2}.$$
This was evaluated in a periodic cube of side $10b$ with cells of $b/12$, for $C_{11}=100$, $C_{12}=50$ and $C_{44}=50$ GPa. The sign reversal under a quarter turn held to $10^{-8}$ of the peak, both for base edges along $\langle100\rangle$ and for a base turned to $\langle110\rangle$. Formulas (2) and (3) do not apply to the turned base.

With the isotropic value $C_{44}=25$ GPa, the same method is an independent test of (2). Over $|x|,|y|<b$ and $-b/2<z<3h/2$ the rms difference is 0.8 percent of the rms potential.

## The potential in numbers

The example has round model parameters: $b=h=8$ nm, $\varepsilon_0=0.07$, $\nu=1/3$, $e_{14}=0.1$ C/m² and relative permittivity 12. Then
$$\Lambda=0.07\times\frac{4/3}{2/3}=0.14,\qquad K=\frac{3\times0.1\times0.14}{4\pi\times12\,\epsilon_{\rm vac}}=31.5\ \text{mV/nm}.$$

On the vertical line $x=y=4$ nm, the potential is 37 mV at $z=-4$ nm, 56 mV at 0, 49 mV at 2 nm, $-15$ mV at 4 nm and $-72$ mV at 6 nm. The slanted edge crosses this line at $z=4$ nm, so the sign changes inside the dot, just below the edge. At $x=4$, $y=-4$, $z=0$ the value is $-56$ mV, as the symmetry demands.

In the plane $x=y$ the maximum is 84 mV, or $3.1\times10^{-3}$ hartree/$e$. It lies just below the base near a corner. The minimum, $-76$ mV, lies above the edge, outside the dot.

The charge explains these signs. At 0.5 nm from the midpoint of the $(+,+)$ edge, (4) gives the magnitude
$$\frac{3\sqrt2\times0.1\times0.14}{3\pi\times0.5}\ \frac{\text{C/m}^2}{\text{nm}}\approx0.079\ e/\text{nm}^3 .$$
The full formula (3) gives $-0.079$ outside and $+0.077\ e/\text{nm}^3$ inside. The positive lobe faces the body of the dot and the negative lobe the matrix above.

## Splitting of the electron levels

Let an electron of charge $-e$ have the potential energy $-eV$ in addition to its $C_{4v}$ confinement. The s state has a density even in $x$, while $V$ is odd in $x$. Its first-order shift is therefore zero, and so are $\langle p_x|V|p_x\rangle$ and $\langle p_y|V|p_y\rangle$. The product $p_xp_y$ is odd in both $x$ and $y$, like $V$, so
$$W=-e\langle p_x|V|p_y\rangle$$
is allowed. In the p pair the perturbation is $\begin{pmatrix}0&W\\W&0\end{pmatrix}$, with eigenstates $(p_x\pm p_y)/\sqrt2$ and energies $E_p\pm W$. The splitting is $2|W|$.

Scale $V$ by a factor $\kappa$. A quarter turn converts $H(\kappa)$ into $H(-\kappa)$, so the spectrum is even in $\kappa$, and the s shift starts as $\kappa^2$. The same turn exchanges $p_x+p_y$ and $p_x-p_y$, so $E_+(\kappa)=E_-(-\kappa)$. The difference $E_+-E_-$ is odd in $\kappa$, and its first correction is of order $\kappa^3$.

For mass $0.1\,m_e$ and a well 500 meV deep, the levels were found by diagonalization in a sine basis:

| | s | lower p | upper p |
|---|---|---|---|
| without $V$ (meV) | $-372.5$ | $-292.1$ | $-292.1$ |
| with $V$ (meV) | $-374.1$ | $-310.4$ | $-277.2$ |

The first-order splitting is 33.17 meV and the full one 33.21 meV, or $1.2\times10^{-3}$ hartree. The second-order term is absent from the splitting, so only terms of third and higher odd order separate the two values; in this example they happen to be small. The second-order term appears instead in the mean of the pair, which falls by $\tfrac12(310.4+277.2)-292.1=1.7$ meV.

The powers were tested by doubling $\kappa$ from 0.1 to 0.2. The s shift grows by a factor 4.00, as $\kappa^2$ requires. The correction to the splitting divided by $\kappa$ also grows by 4.00, as a cubic term requires. The table uses $12\times12\times10$ sine functions. A smaller basis, $10\times10\times8$, gives 32.0 meV for the splitting, 3.5 percent less. Enlarging the basis to convergence lowers the p levels by about 2 meV and the s level by 1.3 meV, and raises the splitting by 1 percent, to 33.5 meV; the s shift stays at 1.6 meV. The decimals in the table serve only to compare levels within one basis.

The lower p state has $\langle xy\rangle=+6.7$ nm² and is elongated along $[110]$; the upper one has $-4.3$ nm² and lies along $[1\bar10]$. With $e_{14}$ reversed, the energies stay and the two directions exchange. The choice of diagonal thus depends on the sign of $e_{14}$. Through $W$ it also depends on where the p states overlap the sign-changing potential. In this well it is robust: for masses $0.067$ and $0.04\,m_e$ the lower state still lies along $[110]$, with splittings of about 33 and 31 meV.

## How the model compares with real dots

A misfit near 7 percent is that of InAs in GaAs, and $|e_{14}|$ in these materials is, roughly, between 0.05 and 0.2 C/m². Since a quarter turn of the axes reverses $e_{14}$, its sign needs a convention. With $[111]$ pointing from cation to anion, the usual sign there is negative, opposite to the model's. The mass $0.1\,m_e$ is heavier than is typical for their conduction electrons. Real dots are often flatter, truncated and intermixed.

Elastic isotropy is one assumption that real crystals break. Doubling $C_{44}$ from 25 to 50 GPa, with $C_{11}$, $C_{12}$, misfit and shape held fixed, reduces the peak potential to 0.65 of its isotropic value. At strains of several percent, second-order piezoelectricity can be as large as the linear term and partly cancel it inside the dot. The splitting of 33 meV is therefore a result for linear piezoelectricity in this model, not a prediction for a given sample. An elongated base or the atomic structure of the interfaces can split the p pair even where $V$ is weak.

The full list of values is in the numerical output below.

## Numbers as computed

```
half base b, height h: 8.0, 8.0 nm
misfit 0.07, Poisson ratio 0.3333, Lambda 0.140
e14: 0.10 C/m^2; relative permittivity: 12.0
prefactor K: 31.456 mV/nm
V maximum in plane x=y: 83.98 mV at x=y=6.8, z=-0.8 nm
V minimum in plane x=y: -75.52 mV at x=y=5.0, z=6.1 nm
largest |V| in that plane: 3.086e-03 hartree/e
V at x=y=4 nm, z=-8 nm: 19.06 mV
V at x=y=4 nm, z=-4 nm: 37.30 mV
V at x=y=4 nm, z=0 nm: 56.22 mV
V at x=y=4 nm, z=2 nm: 49.30 mV
V at x=y=4 nm, z=4 nm: -15.03 mV
V at x=y=4 nm, z=6 nm: -72.19 mV
V at x=y=4 nm, z=8 nm: -64.12 mV
V at x=y=4 nm, z=12 nm: -29.17 mV
V at x=4, y=-4, z=0 nm: -56.22 mV
charge 0.5 nm outside edge midpoint (+,+): -7.916e-02 e/nm^3
charge 0.5 nm inside edge midpoint (+,+): 7.689e-02 e/nm^3
rms difference closed form / Fourier solution: 0.81 percent
elastic constants C11, C12: 100, 50 GPa
C44 isotropic, cubic: 25, 50 GPa
peak |V| ratio cubic/isotropic elasticity: 0.651
effective mass 0.10 m_e, well depth 500 meV
box: width 26 nm, z from -6 to 14 nm
levels without V (s, p, p, next): [-372.48 -292.1  -292.1  -226.06] meV
levels with V    (s, p, p, next): [-374.06 -310.38 -277.17 -247.64] meV
shift of s level: -1.576 meV
p splitting, first order 2|W|: 33.168 meV
p splitting, diagonalization: 33.207 meV
p splitting, diagonalization: 1.220e-03 hartree
p splitting in smaller basis (10,10,8): 32.045 meV
s shift ratio, V scaled by 0.2 and 0.1: 4.002
ratio of corrections to splitting/scale, same scalings: 3.995
<xy> of lower, upper p state: 6.69, -4.31 nm^2
```
